# Zone-boundary transverse phonons in silicon: Keating model and Weber's bond charges: test program

```python
"""Transverse acoustic (TA) phonons of silicon: Keating model and bond charges.

Result under test: in the Keating model (stretching alpha, bending beta)
  M w^2 = 8 beta at X and 4 beta at L for the TA modes if beta <= alpha, while
  C11 - C12 = 4 beta / a, so elastic data force these modes to be high.
Massless bond charges, held to the bond midpoints with isotropic stiffness kappa, leave
the elastic constants unchanged but give at X
  M w^2 = 2 B kappa / (B + kappa),  B = 4 beta  (springs in series).
Symbols: a lattice constant, t bond length, M atomic mass, q wavevector.
Lengths are in units of a, q in 1/a, force constants in N/m.
The Coulomb version has ions +2Z and bond charges -Z, with z2 = Z^2/epsilon.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import erfc

# Rough typical data for silicon
a = 0.543e-9
mass = 28.09 * sc.atomic_mass
c11_in, c12_in, c44_in = 166e9, 64e9, 80e9
ta_x_rough, ta_l_rough = 4.5, 3.4      # THz
gap_rough = 1.1                        # eV
temperature = 300.0                    # K

tau = 0.25 * np.array([[1, 1, 1], [-1, -1, 1], [1, -1, -1], [-1, 1, -1.0]])
t = np.sqrt(3) / 4
sites = np.vstack([np.zeros(3), tau[0], tau / 2])
charge = np.array([2, 2, -1, -1, -1, -1.0])
prim = 0.5 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0.0]])
recip = 2 * np.pi * np.linalg.inv(prim).T
eye = np.eye(3)
X = 2 * np.pi * np.array([0, 0, 1.0])
L = np.pi * np.ones(3)


def thz(eig):
    return np.sign(eig) * np.sqrt(abs(eig) / mass) / (2 * np.pi * 1e12)


def add_spring(D, q, s1, r1, s2, r2, k_long, k_tran):
    sep = r2 - r1
    n = sep / np.linalg.norm(sep)
    K = k_tran * eye + (k_long - k_tran) * np.outer(n, n)
    phase = np.exp(1j * (q @ sep))
    D[s1, :, s1, :] += K
    D[s2, :, s2, :] += K
    D[s1, :, s2, :] -= K * phase
    D[s2, :, s1, :] -= K * np.conj(phase)


def add_angles(D, q, centre, pos, arms, k):
    """Energy k/2 |n_i.w_j + n_j.w_i|^2 for each pair of arms of one atom."""
    for (si, ri), (sj, rj) in itertools.combinations(arms, 2):
        ni = (ri - pos) / np.linalg.norm(ri - pos)
        nj = (rj - pos) / np.linalg.norm(rj - pos)
        row = np.zeros((D.shape[0], 3), complex)
        row[sj] += ni * np.exp(1j * (q @ rj))
        row[si] += nj * np.exp(1j * (q @ ri))
        row[centre] -= (ni + nj) * np.exp(1j * (q @ pos))
        flat = row.ravel()
        D += k * np.outer(flat.conj(), flat).reshape(D.shape)


def keating(q, alpha, beta):
    D = np.zeros((2, 3, 2, 3), complex)
    for v in tau:
        add_spring(D, q, 0, np.zeros(3), 1, v, 3 * alpha, 0.0)
    add_angles(D, q, 0, np.zeros(3), [(1, v) for v in tau], 0.75 * beta)
    add_angles(D, q, 1, tau[0], [(0, tau[0] - v) for v in tau], 0.75 * beta)
    return D.reshape(6, 6)


def bond_charge(q, alpha, beta, k_long, k_tran, ion_tran=0.0):
    """Ions and bond charges; the ion-ion spring keeps total stretching 3 alpha."""
    D = np.zeros((6, 3, 6, 3), complex)
    zero = np.zeros(3)
    for j, v in enumerate(tau):
        add_spring(D, q, 0, zero, 1, v, 3 * alpha - k_long / 2,
                   ion_tran - k_tran / 2)
        add_spring(D, q, 0, zero, 2 + j, v / 2, k_long, k_tran)
        add_spring(D, q, 1, v, 2 + j, v / 2, k_long, k_tran)
    arms_a = [(2 + j, v / 2) for j, v in enumerate(tau)]
    arms_b = [(2 + j, tau[0] - v / 2) for j, v in enumerate(tau)]
    bend = 4 * beta
    add_angles(D, q, 0, zero, arms_a, 0.75 * bend)
    add_angles(D, q, 1, tau[0], arms_b, 0.75 * bend)
    return D.reshape(18, 18)


def relax(D):
    """Eliminate the massless charges; also return their smallest stiffness."""
    bb = D[6:, 6:]
    softest = np.linalg.eigvalsh(bb)[0]
    eff = D[:6, :6] - D[:6, 6:] @ np.linalg.solve(bb, D[6:, :6])
    return (eff + eff.conj().T) / 2, softest


def freeze(D, q):
    """Force every bond charge to the midpoint of its two ions."""
    P = np.zeros((18, 6), complex)
    P[:6] = np.eye(6)
    for j, v in enumerate(tau):
        ph = np.exp(0.5j * (q @ v))
        P[6 + 3 * j:9 + 3 * j, :3] = eye * np.conj(ph) / 2
        P[6 + 3 * j:9 + 3 * j, 3:] = eye * ph / 2
    return P.conj().T @ D @ P


def lowest(D):
    return np.linalg.eigvalsh(D)[0]


def elastic(matrix_at):
    """C11, C12, C44 in Pa from the slopes of the acoustic branches."""
    def modulus(direction, pol):
        q = 0.002 * 2 * np.pi * np.array(direction, float)
        pol = np.array(pol, float) / np.linalg.norm(pol)
        val, vec = np.linalg.eigh(matrix_at(q))
        weight = abs(pol @ vec[:3, :3])**2 + abs(pol @ vec[3:, :3])**2
        return 8 * val[np.argmax(weight)] / (q @ q) / a
    c11 = modulus([1, 0, 0], [1, 0, 0])
    c44 = modulus([1, 0, 0], [0, 1, 0])
    shear = modulus([1, 1, 0], [1, -1, 0])
    return np.array([c11, c11 - 2 * shear, c44])


def make_ewald(eta):
    """Coulomb cell energy and force-constant matrix for Z = 1, a = 1."""
    cells = np.array(list(itertools.product(range(-4, 5), repeat=3))) @ prim
    G = np.array(list(itertools.product(range(-5, 6), repeat=3))) @ recip
    volume = 0.25
    delta = sites[None, :, :] - sites[:, None, :]
    sep = delta[:, :, None, :] + cells
    dist = np.linalg.norm(sep, axis=-1)
    origin = dist < 1e-9
    r = np.where(origin, 1.0, dist)
    ec = erfc(eta * r)
    gauss = 2 * eta / np.sqrt(np.pi) * np.exp(-(eta * r)**2)
    first = -(ec / r + gauss) / r
    second = 2 * ec / r**3 + 2 * gauss / r**2 + 2 * eta**2 * gauss
    hess = ((first / r)[..., None, None] * eye
            + ((second - first / r) / r**2)[..., None, None]
            * sep[..., :, None] * sep[..., None, :])
    hess[origin] = 0.0
    gphase = np.exp(-1j * np.einsum('sta,na->stn', delta, G))
    g2 = (G**2).sum(1)
    use = g2 > 1e-9
    pot = np.where(origin, 0.0, ec / r).sum(-1)
    pot = pot + 4 * np.pi / volume * (
        gphase[..., use].real @ (np.exp(-g2[use] / (4 * eta**2)) / g2[use]))
    energy = 0.5 * charge @ pot @ charge - eta / np.sqrt(np.pi) * charge @ charge

    def lattice_sum(q):
        out = np.einsum('stn,stnab->stab', np.exp(1j * (sep @ q)), hess)
        K = G + q
        k2 = (K**2).sum(1)
        good = k2 > 1e-14
        w = np.zeros(len(k2))
        w[good] = 4 * np.pi / volume * np.exp(-k2[good] / (4 * eta**2)) / k2[good]
        KK = (w[:, None, None] * K[:, :, None] * K[:, None, :]).reshape(-1, 9)
        out = out - (gphase.reshape(36, -1) @ KK).reshape(6, 6, 3, 3)
        for s in range(6):
            out[s, s] += 4 * eta**3 / (3 * np.sqrt(np.pi)) * eye
        return out

    at_zero = lattice_sum(np.zeros(3))
    cache = {}

    def matrix(q):
        key = tuple(np.round(q, 10))
        if key not in cache:
            zz = np.outer(charge, charge)[:, :, None, None]
            D = -zz * lattice_sum(q)
            own = (zz * at_zero).sum(1)
            for s in range(6):
                D[s, s] += own[s]
            D = D.transpose(0, 2, 1, 3).reshape(18, 18)
            cache[key] = (D + D.conj().T) / 2
        return cache[key]
    return energy, matrix


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# ---------------- Keating model ----------------
beta = a * (c11_in - c12_in) / 4
alpha = a * (c11_in + 3 * c12_in) / 4
for al, be in [(alpha, beta), (30.0, 20.0), (90.0, 5.0)]:
    got = elastic(lambda q: keating(q, al, be))
    law = np.array([al + 3 * be, al - be, 4 * al * be / (al + be)]) / a
    assert np.allclose(got, law, rtol=1e-3, atol=1e-3 * law[0])
    assert np.isclose(lowest(keating(X, al, be)), 8 * be, rtol=1e-9)
    assert np.isclose(lowest(keating(L, al, be)), 4 * be, rtol=1e-9)
    raman = np.linalg.eigvalsh(keating(np.zeros(3), al, be))[-1]
    assert np.isclose(raman, 8 * (al + be), rtol=1e-9)
    line = got[2] * a * (X @ X) / 8
    ratio = np.sqrt(lowest(keating(X, al, be)) / line)
    assert np.isclose(ratio, 2 / np.pi * np.sqrt(1 + be / al), rtol=1e-3)


def frozen_phonon(h):
    """Energy per atom of the full nonlinear Keating potential, TA pattern at X."""
    def moved(pos, sub):
        arg = 2 * np.pi * pos[2]
        shift = [np.cos(arg), 0, 0] if sub == 0 else [0, np.sin(arg), 0]
        return pos + h * np.array(shift)
    total = 0.0
    fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
    for sub in (0, 1):
        for base in fcc + sub * tau[0]:
            arms = [moved(base + (1 - 2 * sub) * v, 1 - sub) - moved(base, sub)
                    for v in tau]
            total += sum(0.5 * 3 * alpha / (8 * t**2) * (r @ r - t**2)**2
                         for r in arms)
            total += sum(3 * beta / (8 * t**2) * (r @ s + t**2 / 3)**2
                         for r, s in itertools.combinations(arms, 2))
    return total / 8


step = 1e-3
assert np.isclose((frozen_phonon(step) + frozen_phonon(-step)) / step**2,
                  8 * beta, rtol=1e-3)

# ---------------- Local bond-charge model ----------------
target = mass * (2 * np.pi * ta_x_rough * 1e12)**2
kappa = 4 * beta * target / (8 * beta - target)


def local(q, stiff_long=kappa, stiff_tran=kappa):
    return bond_charge(q, alpha, beta, stiff_long / 2, stiff_tran / 2)


def local_relaxed(q):
    return relax(local(q))[0]


for q in (np.array([0.7, -1.9, 2.8]), X, L):
    assert np.allclose(freeze(local(q), q), keating(q, alpha, beta), atol=1e-9)
for sl, st in [(5, 5), (kappa, kappa), (500, 500), (40, 25), (20, 90)]:
    K = 3 * sl * st / (2 * sl + st)
    series = 2 * (4 * beta) * K / (4 * beta + K)
    assert np.isclose(lowest(relax(local(X, sl, st))[0]), series, rtol=1e-8)
el_k = elastic(lambda q: keating(q, alpha, beta))
el_b = elastic(local_relaxed)
assert np.allclose(el_k, el_b, rtol=1e-3)
raman_k = np.linalg.eigvalsh(keating(np.zeros(3), alpha, beta))[-1]
raman_b = np.linalg.eigvalsh(local_relaxed(np.zeros(3)))[-1]
assert np.isclose(raman_k, raman_b, rtol=1e-9)
drop = [lowest(keating(s * X, alpha, beta)) - lowest(local_relaxed(s * X))
        for s in (0.02, 0.01)]
power = np.log2(drop[0] / drop[1])
assert abs(power - 4) < 0.05

path = [0.25, 0.5, 0.75, 1.0]
f_k = [thz(lowest(keating(s * X, alpha, beta))) for s in path]
f_b = [thz(lowest(local_relaxed(s * X))) for s in path]
assert f_b[3] / f_b[1] < f_k[3] / f_k[1]
l_k, l_b = thz(lowest(keating(L, alpha, beta))), thz(lowest(local_relaxed(L)))
assert l_b < l_k
line_thz = thz(el_k[2] * a * (X @ X) / 8)
assert f_b[3] / line_thz < 2 / np.pi < f_k[3] / line_thz

# ---------------- Bond charges with Coulomb forces ----------------
energy1, coulomb = make_ewald(3.0)
energy1_alt, coulomb_alt = make_ewald(3.5)
assert np.isclose(energy1, energy1_alt, rtol=1e-8)
assert np.allclose(coulomb(X), coulomb_alt(X), atol=1e-5)
unit = sc.e**2 / (4 * np.pi * sc.epsilon_0 * a**3)
mesh = [np.array(n) @ recip / 4 for n in itertools.product(range(4), repeat=3)
        if any(n)]


def weber(q, al, be, k_long, z2, en=energy1, cou=coulomb):
    ion_tran = z2 * unit * en / (4 * t**2)
    return bond_charge(q, al, be, k_long, 0.0, ion_tran) + z2 * unit * cou(q)


fits, rows = [], []
for z2 in (0.05, 0.075, 0.10, 0.15, 0.20):
    trial = elastic(lambda q: freeze(weber(q, alpha, beta, 300.0, z2), q))
    d11, d12 = c11_in - trial[0], c12_in - trial[1]
    al = alpha + a * (d11 + 3 * d12) / 4
    be = beta + a * (d11 - d12) / 4

    def mismatch(k_long):
        eff, softest = relax(weber(X, al, be, k_long, z2))
        return lowest(eff) - target if softest > 0 else -1e3

    fit_ok = mismatch(0.0) < 0 < mismatch(2000.0)
    if fit_ok:
        k_long = brentq(mismatch, 0.0, 2000.0, xtol=1e-10)
        fit_ok = abs(mismatch(k_long)) < 1e-4
    if fit_ok:
        for q in mesh:
            eff, softest = relax(weber(q, al, be, k_long, z2))
            fit_ok = fit_ok and softest > 0 and lowest(eff) > 0
    if not fit_ok:
        rows.append(f"Coulomb model, Z^2/eps = {z2:.3f}: TA(X) target not reached by a stable model")
        continue
    el_w = elastic(lambda q: relax(weber(q, al, be, k_long, z2))[0])
    el_f = elastic(lambda q: freeze(weber(q, al, be, k_long, z2), q))
    assert np.allclose(el_w, el_f, rtol=2e-3)
    assert np.allclose(el_w[:2], [c11_in, c12_in], rtol=2e-3)
    bulk = (t**2 * (12 * al + 4 * be) + 2 * z2 * unit * energy1) / (9 * 0.25 * a)
    assert np.isclose(bulk, (el_w[0] + 2 * el_w[1]) / 3, rtol=2e-3)
    held = thz(lowest(freeze(weber(X, al, be, k_long, z2), X)))
    tl = thz(lowest(relax(weber(L, al, be, k_long, z2))[0]))
    assert held > ta_x_rough
    alt = thz(lowest(relax(weber(X, al, be, k_long, z2,
                                 energy1_alt, coulomb_alt))[0]))
    fits.append(abs(alt - thz(lowest(relax(weber(X, al, be, k_long, z2))[0]))))
    rows.append(f"Coulomb model, Z^2/eps = {z2:.3f}: ion-charge spring "
                f"{k_long:.1f} N/m, B {4 * be:.1f} N/m, C44 {el_w[2] / 1e9:.1f} GPa, "
                f"TA(X) charges held {held:.2f} THz, TA(L) {tl:.2f} THz")
assert fits, "no stable Coulomb bond-charge fit"
assert max(fits) < 1e-3

# ---------------- Output ----------------
show("Input lattice constant (rough)", a * 1e9, "nm")
show("Input atomic mass (rough)", mass / sc.atomic_mass, "u")
show("Input C11 (rough)", c11_in / 1e9, "GPa")
show("Input C12 (rough)", c12_in / 1e9, "GPa")
show("Input C44 (rough, used only as a check)", c44_in / 1e9, "GPa")
show("Measured TA(X), rough", ta_x_rough, "THz")
show("Measured TA(L), rough", ta_l_rough, "THz")
show("Keating alpha", alpha, "N/m")
show("Keating beta", beta, "N/m")
show("Keating C44, predicted", el_k[2] / 1e9, "GPa")
show("Keating TA(X)", f_k[3], "THz")
show("Keating TA(L)", l_k, "THz")
show("Keating TA(X) / rough measured", f_k[3] / ta_x_rough, digits=3)
show("Keating TA(L) / rough measured", l_k / ta_l_rough, digits=3)
show("Raman frequency, Keating", thz(raman_k), "THz")
show("Raman frequency, local bond-charge model", thz(raman_b), "THz")
show("Sound line extrapolated to X", line_thz, "THz")
show("Lower bound 2/pi on TA(X)/sound line in Keating", 2 / np.pi)
show("TA(X)/sound line, Keating", f_k[3] / line_thz)
show("TA(X)/sound line, rough measured TA(X)", ta_x_rough / line_thz, digits=2)
show("beta needed to fit TA(X) in Keating", target / 8, "N/m")
show("C11-C12 from elastic input", (c11_in - c12_in) / 1e9, "GPa")
show("C11-C12 if beta is fitted to TA(X)", target / 2 / a / 1e9, "GPa")
show("Bending constant B = 4 beta", 4 * beta, "N/m")
show("Midpoint stiffness kappa fitted to TA(X)", kappa, "N/m")
show("Charge displacement p at X, unit ion amplitude",
     4 * beta / (4 * beta + kappa), digits=3)
show("Local bond-charge C44", el_b[2] / 1e9, "GPa")
show("Local bond-charge TA(L), isotropic kappa", l_b, "THz")
show("Power of q in the lowering of M w^2", power)
for s, fk, fb in zip(path, f_k, f_b):
    print(f"TA at {s:.2f} of Gamma-X: Keating {fk:.3f} THz, bond charge {fb:.3f} THz")
show("TA(X)/TA(half way), Keating", f_k[3] / f_k[1])
show("TA(X)/TA(half way), bond charge", f_b[3] / f_b[1])
show("Coulomb cell energy times t / (2Z)^2", energy1 * t / 4, digits=5)
for row in rows:
    print(row)
show("Largest TA(X) shift on changing Ewald splitting", max(fits), "THz", 2)
quantum = sc.h * ta_x_rough * 1e12
show("TA(X) phonon energy", quantum / sc.e * 1e3, "meV", 3)
show("Band gap (rough)", gap_rough, "eV", 2)
show("Nonadiabatic size (phonon energy/gap)^2", (quantum / sc.e / gap_rough)**2,
     digits=2)
omega = 2 * np.pi * ta_x_rough * 1e12
rms = np.sqrt(sc.hbar / (2 * mass * omega)
              / np.tanh(quantum / (2 * sc.k * temperature)))
show("Temperature", temperature, "K")
show("Rms amplitude of one atom at TA(X) frequency / bond length",
     rms / (t * a), digits=2)
print("verified")
```

Printed output:

```
Input lattice constant (rough): 0.543 nm
Input atomic mass (rough): 28.09 u
Input C11 (rough): 166 GPa
Input C12 (rough): 64 GPa
Input C44 (rough, used only as a check): 80 GPa
Measured TA(X), rough: 4.5 THz
Measured TA(L), rough: 3.4 THz
Keating alpha: 48.6 N/m
Keating beta: 13.85 N/m
Keating C44, predicted: 79.38 GPa
Keating TA(X): 7.756 THz
Keating TA(L): 5.484 THz
Keating TA(X) / rough measured: 1.72
Keating TA(L) / rough measured: 1.61
Raman frequency, Keating: 16.47 THz
Raman frequency, local bond-charge model: 16.47 THz
Sound line extrapolated to X: 10.75 THz
Lower bound 2/pi on TA(X)/sound line in Keating: 0.6366
TA(X)/sound line, Keating: 0.7216
TA(X)/sound line, rough measured TA(X): 0.42
beta needed to fit TA(X) in Keating: 4.661 N/m
C11-C12 from elastic input: 102 GPa
C11-C12 if beta is fitted to TA(X): 34.34 GPa
Bending constant B = 4 beta: 55.39 N/m
Midpoint stiffness kappa fitted to TA(X): 28.11 N/m
Charge displacement p at X, unit ion amplitude: 0.663
Local bond-charge C44: 79.38 GPa
Local bond-charge TA(L), isotropic kappa: 2.801 THz
Power of q in the lowering of M w^2: 3.999
TA at 0.25 of Gamma-X: Keating 2.653 THz, bond charge 2.452 THz
TA at 0.50 of Gamma-X: Keating 5.087 THz, bond charge 3.902 THz
TA at 0.75 of Gamma-X: Keating 6.979 THz, bond charge 4.414 THz
TA at 1.00 of Gamma-X: Keating 7.756 THz, bond charge 4.500 THz
TA(X)/TA(half way), Keating: 1.525
TA(X)/TA(half way), bond charge: 1.153
Coulomb cell energy times t / (2Z)^2: -4.4534
Coulomb model, Z^2/eps = 0.050: TA(X) target not reached by a stable model
Coulomb model, Z^2/eps = 0.075: ion-charge spring 60.2 N/m, B 53.9 N/m, C44 80.4 GPa, TA(X) charges held 7.84 THz, TA(L) 2.77 THz
Coulomb model, Z^2/eps = 0.100: ion-charge spring 67.9 N/m, B 53.5 N/m, C44 80.7 GPa, TA(X) charges held 7.87 THz, TA(L) 2.93 THz
Coulomb model, Z^2/eps = 0.150: ion-charge spring 93.7 N/m, B 52.5 N/m, C44 81.3 GPa, TA(X) charges held 7.93 THz, TA(L) 3.14 THz
Coulomb model, Z^2/eps = 0.200: ion-charge spring 121.5 N/m, B 51.5 N/m, C44 81.9 GPa, TA(X) charges held 7.99 THz, TA(L) 3.29 THz
Largest TA(X) shift on changing Ewald splitting: 9.8e-15 THz
TA(X) phonon energy: 18.6 meV
Band gap (rough): 1.1 eV
Nonadiabatic size (phonon energy/gap)^2: 0.00029
Temperature: 300 K
Rms amplitude of one atom at TA(X) frequency / bond length: 0.046
verified
```
